# Lattice-Limited Electron Mobility of GaAs from 20 to 500 K: a program that tests the result

```python
# Lattice-limited electron mobility of GaAs, 20-500 K.
# Result under test: the linearized Boltzmann equation for a non-degenerate
# parabolic valley, 1 = sum_k' W(k,k') [tau(E) - (k'/k) cos(angle) tau(E')],
# solved on energy ladders E0 + n*hbar*omega_LO, gives the mobility
#   mu = (e/m) * integral x^1.5 exp(-x) tau dx / Gamma(5/2),  x = E/(kB T),
# and the share of mechanism i, -d ln(mu)/d ln(strength_i), equals
#   <tau, C_i tau> / <tau, 1>   (C_i: collision operator of mechanism i).
# Symbols: y = E/(hbar omega_LO); theta = hbar omega_LO/(kB T);
# N = LO phonon occupation; alpha = Froehlich constant; D = deformation
# potential; e14 = piezoelectric constant; c11, c12, c44 = elastic constants.
# Mechanism order everywhere: acoustic, piezoelectric, polar optical.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

qe, hbar, kB, eps0 = const.e, const.hbar, const.k, const.epsilon_0
mass_ratio, kappa_s, kappa_inf = 0.067, 12.9, 10.9
E_LO_meV, D_eV, e14 = 36.0, 8.6, 0.16
c11, c12, c44, density = 119e9, 54e9, 59e9, 5320.0
gap_eV, L_separation_eV, L_dos_mass = 1.42, 0.30, 0.56
m = mass_ratio * const.m_e
E_LO = E_LO_meV * 1e-3 * qe
omega = E_LO / hbar
inv_kappa = 1 / kappa_inf - 1 / kappa_s
alpha = qe**2 * inv_kappa / (4 * np.pi * eps0 * hbar) * np.sqrt(m / (2 * E_LO))
NAMES = ("acoustic", "piezoelectric", "polar optical")


def sphere_compliances(a11, a12, a44):
    """Sphere averages of q.G^-1.q and d.G^-1.d, G = Christoffel matrix."""
    z, wz = np.polynomial.legendre.leggauss(40)
    phi = 2 * np.pi * (np.arange(80) + 0.5) / 80
    z_all, phi_all = np.meshgrid(z, phi, indexing="ij")
    s_all = np.sqrt(1 - z_all**2)
    q = np.stack([s_all * np.cos(phi_all), s_all * np.sin(phi_all), z_all], -1)
    q = q.reshape(-1, 3)
    w = np.repeat(wz / 2, 80) / 80
    G = (a12 + a44) * q[:, :, None] * q[:, None, :]
    for i in range(3):
        G[:, i, i] = a11 * q[:, i]**2 + a44 * (1 - q[:, i]**2)
    tensor = np.zeros((3, 3, 3))      # piezoelectric tensor divided by e14
    for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        tensor[i, j, k] = tensor[i, k, j] = 1.0
    d = np.einsum("ni,nj,ijk->nk", q, q, tensor)
    Ginv = np.linalg.inv(G)
    return (np.sum(w * np.einsum("ni,nij,nj->n", q, Ginv, q)),
            np.sum(w * np.einsum("ni,nij,nj->n", d, Ginv, d)))


compl_dp, compl_pz = sphere_compliances(c11, c12, c44)


def acoustic_rate(E, T, D=D_eV):
    return (np.sqrt(2) * m**1.5 * (D * qe)**2 * kB * T * np.sqrt(E)
            * compl_dp / (np.pi * hbar**4))


def piezo_rate(E, T):
    k = np.sqrt(2 * m * E) / hbar
    return (qe**2 * e14**2 * compl_pz * kB * T * m
            / (2 * np.pi * (kappa_s * eps0)**2 * hbar**3 * k))


def polar_pair(y, y2):
    """Out- and in-rates between y and y2, without the phonon factor."""
    ratio = np.sqrt(np.minimum(y, y2) / np.maximum(y, y2))
    log_term = 2 * np.arctanh(ratio)
    a = (y + y2) / (2 * np.sqrt(y * y2))
    return (alpha * omega * log_term / np.sqrt(y),
            alpha * omega * np.sqrt(y2) / y * (a * log_term - 1))


def solve(T, scale=(1, 1, 1), D=D_eV, nodes=70, rungs=45):
    """Mobility in m^2/(V s) and the three shares."""
    theta = E_LO / (kB * T)
    N = 1 / np.expm1(theta)
    s, ws = np.polynomial.legendre.leggauss(nodes)
    s, ws = (s + 1) / 2, ws / 2
    y = (s**2)[:, None] + np.arange(rungs)
    up_out, up_in = polar_pair(y, y + 1)
    dn_out, dn_in = polar_pair(y[:, 1:], y[:, :-1])
    P = np.zeros((nodes, rungs, rungs))
    n = np.arange(rungs)
    P[:, n, n] = N * up_out
    P[:, n[1:], n[1:]] += (N + 1) * dn_out
    P[:, n[:-1], n[1:]] = -N * up_in[:, :-1]
    P[:, n[1:], n[:-1]] = -(N + 1) * dn_in
    r_ac = scale[0] * acoustic_rate(y * E_LO, T, D)
    r_pz = scale[1] * piezo_rate(y * E_LO, T)
    P *= scale[2]
    A = P.copy()
    A[:, n, n] += r_ac + r_pz
    tau = np.linalg.solve(A, np.ones((nodes, rungs, 1)))[..., 0]
    weight = (y**1.5 * np.exp(-theta * y) * (2 * s * ws)[:, None]
              * theta**2.5 / gamma(2.5))
    mean_tau = np.sum(weight * tau)
    polar_tau = np.einsum("nij,nj->ni", P, tau)
    forms = np.array([np.sum(weight * tau**2 * r_ac),
                      np.sum(weight * tau**2 * r_pz),
                      np.sum(weight * tau * polar_tau)])
    return qe / m * mean_tau, forms / mean_tau


# --- LO loss function: integrated weight of a weakly damped oscillator
def loss(w, damping=1e-3):
    wt2 = kappa_inf / kappa_s
    eps = kappa_inf * (1 - w**2 - 1j * damping * w) / (wt2 - w**2 - 1j * damping * w)
    return (-1 / eps).imag


loss_weight = sum(quad(loss, lo, hi, limit=400)[0] for lo, hi in
                  ((0, 0.98), (0.98, 1.0), (1.0, 1.02), (1.02, 20)))
assert abs(loss_weight / (np.pi / 2 * inv_kappa) - 1) < 3e-3  # finite damping

# --- Golden rule by angular quadrature against the closed rates
cosines, w_cos = np.polynomial.legendre.leggauss(300)


def golden_rule(E, E2, coupling, kernel):
    k, k2 = np.sqrt(2 * m * E) / hbar, np.sqrt(2 * m * E2) / hbar
    q2 = k**2 + k2**2 - 2 * k * k2 * cosines
    angular = np.sum(w_cos * coupling(q2) * kernel(k, k2))
    return 2 * np.pi / hbar * m * k2 / (4 * np.pi**2 * hbar**2) * angular


def froehlich(q2):
    return qe**2 * E_LO * inv_kappa / (2 * eps0 * q2)


for y1, y2 in ((0.7, 1.7), (2.3, 1.3)):
    out_rate, in_rate = polar_pair(y1, y2)
    g_out = golden_rule(y1 * E_LO, y2 * E_LO, froehlich, lambda k, k2: 1.0)
    g_in = golden_rule(y1 * E_LO, y2 * E_LO, froehlich,
                       lambda k, k2: k2 / k * cosines)
    assert abs(g_out / out_rate - 1) < 1e-8 and abs(g_in / in_rate - 1) < 1e-8
E_test, T_test = 0.02 * qe, 150.0
g_ac = golden_rule(E_test, E_test,
                   lambda q2: (D_eV * qe)**2 * kB * T_test * compl_dp + 0 * q2,
                   lambda k, k2: 1 - cosines)
g_pz = golden_rule(E_test, E_test,
                   lambda q2: (qe * e14 / (kappa_s * eps0))**2 * kB * T_test
                   * compl_pz / q2, lambda k, k2: 1 - cosines)
assert abs(g_ac / acoustic_rate(E_test, T_test) - 1) < 1e-8
assert abs(g_pz / piezo_rate(E_test, T_test) - 1) < 1e-8

# --- Elastic averages: isotropic solid has a closed form
iso_dp, iso_pz = sphere_compliances(c11, c12, (c11 - c12) / 2)
iso_T = (c11 - c12) / 2
assert abs(iso_dp * c11 - 1) < 1e-10
assert abs(iso_pz / (12 / (35 * c11) + 16 / (35 * iso_T)) - 1) < 1e-10
cL_avg = (3 * c11 + 2 * c12 + 4 * c44) / 5
cT_avg = (c11 - c12 + 3 * c44) / 5
pz_avg_moduli = 12 / (35 * cL_avg) + 16 / (35 * cT_avg)

# --- Elastic-only mobilities against Gamma functions; convergence
for T in (20.0, 300.0):
    exact_ac = qe / m * gamma(2) / gamma(2.5) / acoustic_rate(kB * T, T)
    exact_pz = qe / m * gamma(3) / gamma(2.5) / piezo_rate(kB * T, T)
    assert abs(solve(T, (1, 0, 0))[0] / exact_ac - 1) < 1e-7
    assert abs(solve(T, (0, 1, 0))[0] / exact_pz - 1) < 1e-7
for T in (20.0, 80.0, 500.0):
    for sc in ((1, 1, 1), (0, 0, 1)):
        fine = solve(T, sc, nodes=110, rungs=60)[0]
        assert abs(solve(T, sc)[0] / fine - 1) < 1e-6

# --- Shares against finite differences of ln(mu)
for T in (50.0, 80.0, 300.0):
    shares = solve(T)[1]
    for i in range(3):
        hi, lo = [1.0] * 3, [1.0] * 3
        hi[i], lo[i] = 1.001, 0.999
        slope = (np.log(solve(T, hi)[0] / solve(T, lo)[0])
                 / np.log(1.001 / 0.999))
        assert abs(slope + shares[i]) < 1e-5


# --- Monte Carlo velocity autocorrelation, polar + acoustic scattering
def monte_carlo(T, electrons=250000, events=60, seed=7):
    rng = np.random.default_rng(seed)
    theta = E_LO / (kB * T)
    N = 1 / np.expm1(theta)

    def rates(y):
        up = N * polar_pair(y, y + 1)[0]
        down = np.zeros_like(y)
        high = y > 1
        down[high] = (N + 1) * polar_pair(y[high], y[high] - 1)[0]
        return up, down, acoustic_rate(y * E_LO, T)

    total = 1.01 * np.max(sum(rates(np.linspace(1e-4, 30, 30001))))
    y = rng.gamma(1.5, size=electrons) / theta
    start, memory = np.sqrt(y), np.ones(electrons)
    summed = np.zeros(electrons)
    for _ in range(events):
        summed += memory * np.sqrt(y)
        up, down, ac = rates(y)
        assert np.max(up + down + ac) <= total
        pick = rng.random(electrons) * total
        polar = pick < up + down
        y_new = np.where(pick < up, y + 1, np.where(polar, y - 1, y))
        a = (y[polar] + y_new[polar]) / (2 * np.sqrt(y[polar] * y_new[polar]))
        r = rng.random(a.size)
        memory[polar] *= a - (a + 1) * ((a - 1) / (a + 1))**r  # 1/q^2 law
        memory[(~polar) & (pick < up + down + ac)] = 0.0       # isotropic
        y = y_new
    sample = qe / (3 * kB * T * total) * 2 * E_LO / m * start * summed
    return sample.mean(), sample.std() / np.sqrt(electrons)


mc_mu, mc_err = monte_carlo(300.0)
ladder_mu = solve(300.0, (1, 0, 1))[0]
assert mc_err < 0.01 * ladder_mu and abs(mc_mu - ladder_mu) < 4 * mc_err


# --- Temperatures of equal shares
def crossing(i, j, D=D_eV):
    def difference(T):
        sh = solve(T, D=D)[1]
        return sh[i] - sh[j]
    return brentq(difference, 20.0, 300.0, xtol=1e-3)


def dominant(T, t_pz_ac, t_ac_po, t_pz_po):
    if t_pz_ac < t_ac_po:
        return 1 if T < t_pz_ac else (0 if T < t_ac_po else 2)
    return 1 if T < t_pz_po else 2


cross = {D: (crossing(1, 0, D), crossing(0, 2, D), crossing(1, 2, D))
         for D in (7.0, D_eV, 10.0)}
for T in np.arange(20.0, 501.0, 5.0):
    assert int(np.argmax(solve(T)[1])) == dominant(T, *cross[D_eV])
D_crit = brentq(lambda D: crossing(1, 0, D) - crossing(0, 2, D), 6, 11, xtol=1e-3)
T_triple = crossing(1, 2, D_crit)
T_half_pz = brentq(lambda T: solve(T)[1][1] - 0.5, 20, 300)
T_half_po = brentq(lambda T: solve(T)[1][2] - 0.5, 20, 300)

# --- Size of the phonon quantum correction at 20 K, E = kB T
k20 = np.sqrt(2 * m * kB * 20) / hbar
half = (hbar * np.sqrt(cL_avg / density) * k20 * np.sqrt(2 * (1 - cosines))
        / (2 * kB * 20))
quantum = np.sum(w_cos * (1 - cosines) * half / np.tanh(half)) / 2 - 1
assert 0 < quantum < 0.01

print(f"mass {mass_ratio} m0; kappa_s {kappa_s}; kappa_inf {kappa_inf}")
print(f"LO energy {E_LO_meV} meV; D {D_eV} eV; e14 {e14} C/m^2")
print(f"c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa; "
      f"density {density:.0f} kg/m^3")
print(f"Froehlich alpha {alpha:.4f}; alpha*omega_LO {alpha*omega:.3e} 1/s")
print(f"LO temperature hbar*omega/kB {E_LO/kB:.1f} K")
print(f"1/<q.G^-1.q> {1/compl_dp/1e9:.1f} GPa; averaged c_L {cL_avg/1e9:.1f} GPa")
print(f"<d.G^-1.d> {compl_pz*1e12:.3f} 1/TPa; "
      f"from averaged c_L, c_T {pz_avg_moduli*1e12:.3f} 1/TPa")
N300 = 1 / np.expm1(E_LO / (kB * 300))
y300 = kB * 300 / E_LO
print(f"300 K: LO occupation N {N300:.4f}; E=kT is {y300:.4f} LO energies")
print(f"300 K, E=kT: acoustic rate {acoustic_rate(kB*300, 300):.3e} 1/s")
print(f"300 K, E=kT: piezo momentum rate {piezo_rate(kB*300, 300):.3e} 1/s")
print(f"300 K, E=kT: LO absorption rate "
      f"{N300*polar_pair(y300, y300+1)[0]:.3e} 1/s")
print(f"300 K, E=2 LO energies: LO emission rate "
      f"{(N300+1)*polar_pair(2.0, 1.0)[0]:.3e} 1/s")
print("Mobilities in cm^2/(V s); shares S in percent")
print("T/K  mu_ac  mu_pz  mu_polar  mu_total  Matthiessen  S_ac S_pz S_polar")
for T in (20, 40, 60, 80, 100, 150, 200, 300, 400, 500):
    parts = [solve(T, sc)[0] for sc in ((1, 0, 0), (0, 1, 0), (0, 0, 1))]
    mu, sh = solve(T)
    matth = 1 / sum(1 / p for p in parts)
    assert mu <= matth * (1 + 1e-9)
    print(f"{T:3d} " + " ".join(f"{1e4*v:.3e}" for v in (*parts, mu, matth))
          + " " + " ".join(f"{100*v:.1f}" for v in sh))
print(f"Total mobility at 300 K {solve(300)[0]:.4f} m^2/(V s)")
for D, (t1, t2, t3) in cross.items():
    print(f"D={D} eV equal shares: pz=ac {t1:.1f} K, ac=polar {t2:.1f} K, "
          f"pz=polar {t3:.1f} K")
scan = np.arange(20.0, 501.0, 1.0)
labels = np.array([dominant(T, *cross[D_eV]) for T in scan])
for i in (1, 0, 2):
    if np.any(labels == i):
        print(f"Dominant on 1 K grid: {NAMES[i]} {scan[labels == i][0]:.0f}"
              f" to {scan[labels == i][-1]:.0f} K")
print(f"Critical D for an acoustic window {D_crit:.2f} eV, at {T_triple:.1f} K")
print(f"Piezo share falls to 50% at {T_half_pz:.1f} K")
print(f"Polar share reaches 50% at {T_half_po:.1f} K")
for T in (20, 80, 300):
    slope = np.log(solve(1.01 * T)[0] / solve(0.99 * T)[0]) / np.log(1.01 / 0.99)
    print(f"Local exponent d ln(mu)/d ln(T) at {T} K: {slope:.2f}")
print(f"300 K polar+acoustic: ladder {1e4*ladder_mu:.0f}, Monte Carlo "
      f"{1e4*mc_mu:.0f} +- {1e4*mc_err:.0f} cm^2/(V s)")
print(f"Phonon quantum correction, acoustic rate, 20 K, E=kT: {100*quantum:.2f} %")
print(f"Estimate inputs: gap {gap_eV} eV; L valleys {L_separation_eV:.2f} eV up, "
      f"total DOS mass {L_dos_mass} m0")
for T in (300, 500):
    kT_eV = kB * T / qe
    L_ratio = (L_dos_mass / mass_ratio)**1.5 * np.exp(-L_separation_eV / kT_eV)
    print(f"{T} K: L/Gamma electron ratio {100*L_ratio:.3f} %; "
          f"2.5 kT/gap {2.5*kT_eV/gap_eV:.3f}")
print("OK")
```

Output:

```
mass 0.067 m0; kappa_s 12.9; kappa_inf 10.9
LO energy 36.0 meV; D 8.6 eV; e14 0.16 C/m^2
c11, c12, c44 = 119, 54, 59 GPa; density 5320 kg/m^3
Froehlich alpha 0.0716; alpha*omega_LO 3.915e+12 1/s
LO temperature hbar*omega/kB 417.8 K
1/<q.G^-1.q> 137.1 GPa; averaged c_L 140.2 GPa
<d.G^-1.d> 10.311 1/TPa; from averaged c_L, c_T 11.891 1/TPa
300 K: LO occupation N 0.3306; E=kT is 0.7181 LO energies
300 K, E=kT: acoustic rate 2.026e+11 1/s
300 K, E=kT: piezo momentum rate 8.357e+10 1/s
300 K, E=kT: LO absorption rate 2.349e+12 1/s
300 K, E=2 LO energies: LO emission rate 6.492e+12 1/s
Mobilities in cm^2/(V s); shares S in percent
T/K  mu_ac  mu_pz  mu_polar  mu_total  Matthiessen  S_ac S_pz S_polar
 20 5.662e+06 1.830e+06 4.231e+12 1.272e+06 1.383e+06 28.5 71.5 0.0
 40 2.002e+06 1.294e+06 1.306e+08 7.013e+05 7.813e+05 41.6 57.8 0.5
 60 1.090e+06 1.057e+06 4.157e+06 4.242e+05 4.752e+05 44.8 44.8 10.3
 80 7.077e+05 9.152e+05 7.233e+05 2.314e+05 2.572e+05 37.6 30.1 32.3
100 5.064e+05 8.186e+05 2.440e+05 1.251e+05 1.371e+05 28.7 19.7 51.6
150 2.757e+05 6.684e+05 5.189e+04 3.860e+04 4.099e+04 16.4 8.9 74.7
200 1.790e+05 5.788e+05 2.258e+04 1.864e+04 1.938e+04 11.8 5.5 82.7
300 9.746e+04 4.726e+05 9.702e+03 8.504e+03 8.662e+03 9.3 3.0 87.7
400 6.330e+04 4.093e+05 6.498e+03 5.725e+03 5.809e+03 9.8 2.1 88.2
500 4.530e+04 3.661e+05 5.177e+03 4.506e+03 4.588e+03 11.2 1.6 87.2
Total mobility at 300 K 0.8504 m^2/(V s)
D=7.0 eV equal shares: pz=ac 100.1 K, ac=polar 75.5 K, pz=polar 78.5 K
D=8.6 eV equal shares: pz=ac 60.0 K, ac=polar 83.3 K, pz=polar 78.8 K
D=10.0 eV equal shares: pz=ac 43.9 K, ac=polar 90.4 K, pz=polar 79.0 K
Dominant on 1 K grid: piezoelectric 20 to 60 K
Dominant on 1 K grid: acoustic 61 to 83 K
Dominant on 1 K grid: polar optical 84 to 500 K
Critical D for an acoustic window 7.64 eV, at 78.6 K
Piezo share falls to 50% at 52.8 K
Polar share reaches 50% at 98.0 K
Local exponent d ln(mu)/d ln(T) at 20 K: -0.79
Local exponent d ln(mu)/d ln(T) at 80 K: -2.53
Local exponent d ln(mu)/d ln(T) at 300 K: -1.59
300 K polar+acoustic: ladder 8766, Monte Carlo 8744 +- 20 cm^2/(V s)
Phonon quantum correction, acoustic rate, 20 K, E=kT: 0.26 %
Estimate inputs: gap 1.42 eV; L valleys 0.30 eV up, total DOS mass 0.56 m0
300 K: L/Gamma electron ratio 0.022 %; 2.5 kT/gap 0.046
500 K: L/Gamma electron ratio 2.287 %; 2.5 kT/gap 0.076
OK
```
